# Localization-length exponent from Mott temperatures at two doping levels: a numerical check

```python
"""
Result under test: for three-dimensional Mott hopping with a density of
states g that is flat in energy and equal in two samples, and with xi
the same for all states used in hopping,
    k_B T0 = beta / (g xi^3),   xi = xi0 * t^(-nu),   t = 1 - n/n_c,
so an eightfold fall of T0 on halving t means nu = 1.
Symbols: xi localization length (wavefunction decays as exp(-r/xi)),
R hop distance, W hop energy, T0 Mott temperature, n doping,
n_c critical doping, kappa relative permittivity.
Units: nm, eV, K.  The random networks use their own reduced units.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar, brentq
from scipy.spatial import cKDTree
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

KB = const.k / const.e                                      # eV/K
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
BETA = 512 / (9 * np.pi)


def best_hop(T, g, xi):
    """Minimise the hopping exponent numerically; return R, W, exponent."""
    def energy(R):
        return 3 / (4 * np.pi * g * R**3)

    def exponent(log_ratio):
        R = xi * np.exp(log_ratio)
        return 2 * R / xi + energy(R) / (KB * T)

    res = minimize_scalar(exponent, bounds=(-5, 6), method="bounded",
                          options={"xatol": 1e-9})
    R = xi * np.exp(res.x)
    return R, energy(R), res.fun


def fitted_T0(T_low, T_high, g, xi, s=0.0):
    """Fit ln(sigma) against T^(-1/4), with true prefactor T^(-s)."""
    T = np.geomspace(T_low, T_high, 25)
    log_sigma = np.array([-best_hop(x, g, xi)[2] for x in T])
    log_sigma -= s * np.log(T)
    slope = np.polyfit(T**-0.25, log_sigma, 1)[0]
    assert slope < 0
    return slope**4


def infer_nu(T0_ratio, t_ratio, g_far_over_near=1.0):
    return np.log(T0_ratio * g_far_over_near) / (3 * np.log(t_ratio))


def network_threshold(rng, xi, kT, g, L=40.0, e_max=20.0):
    """Smallest bond exponent at which random sites connect two
    electrodes; site energies are held in units of kT."""
    count = rng.poisson(g * 2 * e_max * kT * L**3)
    all_pos = rng.random((count, 3)) * L
    all_en = rng.uniform(-e_max, e_max, count)
    cap = 3.0
    while cap < e_max:
        keep = np.abs(all_en) < cap
        p, e = all_pos[keep], all_en[keep]
        m = len(e)
        tree = cKDTree(p, boxsize=[3 * L, L, L])
        pairs = tree.query_pairs(xi * cap / 2, output_type="ndarray")
        i, j = pairs[:, 0], pairs[:, 1]
        d = p[i] - p[j]
        d[:, 1:] -= L * np.round(d[:, 1:] / L)
        r = np.sqrt((d**2).sum(axis=1))
        bond = 2 * r / xi + (abs(e[i]) + abs(e[j]) + abs(e[i] - e[j])) / 2
        left = 2 * p[:, 0] / xi + abs(e)
        right = 2 * (L - p[:, 0]) / xi + abs(e)
        site = np.arange(m)
        a = np.concatenate([i, site, site])
        b = np.concatenate([j, np.full(m, m), np.full(m, m + 1)])
        eta = np.concatenate([bond, left, right])
        use = eta < cap
        a, b, eta = a[use], b[use], eta[use]
        order = np.argsort(eta)
        a, b, eta = a[order], b[order], eta[order]

        def spans(k):
            graph = coo_matrix((np.ones(k), (a[:k], b[:k])),
                               shape=(m + 2, m + 2))
            label = connected_components(graph, directed=False)[1]
            return label[m] == label[m + 1]

        if len(eta) and spans(len(eta)):
            lo, hi = 1, len(eta)
            while hi - lo > 1 and eta[hi - 1] - eta[lo - 1] > 0.005:
                mid = (lo + hi) // 2
                if spans(mid):
                    hi = mid
                else:
                    lo = mid
            return eta[hi - 1]
        cap *= 1.25
    raise RuntimeError("network did not connect inside the energy window")


# ---- Example inputs: round model values, not data for a real material.
# The kappa estimated below is well above values expected for
# phosphorus-doped silicon, where both temperature windows would close.
g = 0.1
n_c = 0.0035
kappa_host = 11.7
t = np.array([0.2, 0.1])
T0 = np.array([2000.0, 250.0])
T_use = np.array([16.0, 2.0])
ranges = [(8.0, 32.0), (1.0, 4.0)]

nu = infer_nu(T0[0] / T0[1], t[0] / t[1])
xi = (BETA / (KB * g * T0)) ** (1 / 3)
xi0 = xi * t**nu
assert abs(nu - 1) < 1e-12
assert abs(xi0[0] / xi0[1] - 1) < 1e-12

# ---- Numerical optimum against the closed forms
hops = []
for k in range(2):
    R, W, ex = best_hop(T_use[k], g, xi[k])
    root = (T0[k] / T_use[k]) ** 0.25
    assert abs(R / xi[k] / (3 * root / 8) - 1) < 1e-5
    assert abs(W / (KB * T_use[k] * root / 4) - 1) < 1e-5
    assert abs(ex / root - 1) < 1e-8
    assert abs(fitted_T0(*ranges[k], g, xi[k]) / T0[k] - 1) < 1e-6
    hops.append((R, W, ex))

# ---- Exponent recovered from simulated conductivity, also for unequal g
for trial_nu, g_near in [(0.5, g), (1.0, g), (1.3, g), (0.9, 1.2 * g)]:
    x = 2.0 * t**(-trial_nu)
    far = fitted_T0(8, 32, g, x[0])
    near = fitted_T0(1, 4, g_near, x[1])
    found = infer_nu(far / near, t[0] / t[1], g / g_near)
    assert abs(found - trial_nu) < 1e-6

# ---- Random networks: separate dependence on xi, T and g
rng = np.random.default_rng(2718)
samples = 12
g_net = 0.00212
cases = {"base": (1.0, 1.0, g_net), "xi": (2.0, 1.0, g_net),
         "T": (1.0, 4.0, g_net), "g": (1.0, 1.0, 3 * g_net)}
mean, err = {}, {}
for name, (x, kT, dos) in cases.items():
    v = np.array([network_threshold(rng, x, kT, dos)
                  for _ in range(samples)])
    mean[name] = v.mean()
    err[name] = v.std(ddof=1) / np.sqrt(samples) / v.mean()
power, power_err = {}, {}
for name, factor in [("xi", 2.0), ("T", 4.0), ("g", 3.0)]:
    power[name] = np.log(mean[name] / mean["base"]) / np.log(factor)
    power_err[name] = np.hypot(err[name], err["base"]) / np.log(factor)
# Tolerances cover sampling noise and the finite box.
assert abs(power["xi"] + 0.75) < 0.06
assert abs(power["T"] + 0.25) < 0.04
assert abs(power["g"] + 0.25) < 0.04
beta_net = mean["base"]**4 * g_net
assert 12 < beta_net < 27

# ---- Rough temperature window: R > xi and Coulomb energy below W.
# Mott's law is only approximate inside it: at T_use the Coulomb energy
# is about half of W, and W is below k_B T.
T_top = T0 * (3 / 8)**4
kappa = kappa_host + 4 * np.pi * COULOMB * g * xi**2
T_bottom = np.zeros(2)
for k in range(2):
    assert abs(best_hop(T_top[k], g, xi[k])[0] / xi[k] - 1) < 1e-5

    def excess(T):
        R, W, _ = best_hop(T, g, xi[k])
        return COULOMB / (kappa[k] * R) / W - 1

    T_bottom[k] = brentq(excess, T0[k] * 1e-5, T_top[k])
    R_cross = np.sqrt(3 * kappa[k] / (4 * np.pi * g * COULOMB))
    closed = T0[k] * (3 * xi[k] / (8 * R_cross))**4
    assert abs(T_bottom[k] / closed - 1) < 1e-4
    assert T_bottom[k] < ranges[k][0] < ranges[k][1] < T_top[k]

# ---- Sizes of neglected effects on the inferred exponent
nu_g = infer_nu(8, 2, 1 / 1.2)
doping = n_c * (1 - t)
t_shift = 1 - doping / (1.01 * n_c)
nu_nc = infer_nu(8, t_shift[0] / t_shift[1])
nu_T0 = infer_nu(8 * 1.1, 2)
nu_corr = brentq(lambda q: (t[0] / t[1])**q * (1 + t[1]) / (1 + t[0])
                 - xi[1] / xi[0], 0.1, 3)
s = 0.25
scaled = [fitted_T0(*ranges[k], g, xi[k], s) for k in range(2)]
nu_scaled = infer_nu(scaled[0] / scaled[1], 2)
common = (4.0, 4.9)
assert T_bottom.max() < common[0] < common[1] < T_top.min()
same = [fitted_T0(*common, g, xi[k], s) for k in range(2)]
nu_same = infer_nu(same[0] / same[1], 2)
assert abs(nu_scaled - 1) < 1e-5
assert abs(nu_same - 1) > 0.1

# ---- Output
print(f"density of states g = {g:.2f} eV^-1 nm^-3")
print(f"critical doping n_c = {n_c:.4f} nm^-3")
print(f"host permittivity = {kappa_host:.1f} (no unit)")
print(f"beta from the optimum hop = {BETA:.3f} (no unit)")
print(f"T0 ratio = {T0[0]/T0[1]:.3f}, t ratio = {t[0]/t[1]:.3f} (no unit)")
print(f"inferred exponent nu = {nu:.4f} (no unit)")
print(f"length prefactor xi0 = {xi0[0]:.3f} nm")
for k, name in enumerate("AB"):
    R, W, ex = hops[k]
    print(f"{name}: t = {t[k]:.2f}, doping = {doping[k]:.5f} nm^-3")
    print(f"{name}: T0 = {T0[k]:.1f} K, xi = {xi[k]:.2f} nm")
    print(f"{name}: fit range {ranges[k][0]:.1f} to {ranges[k][1]:.1f} K")
    print(f"{name}: at {T_use[k]:.1f} K: R = {R:.2f} nm, W = {W:.6f} eV")
    print(f"{name}: exponent = {ex:.3f}, R/xi = {R/xi[k]:.3f} (no unit)")
    print(f"{name}: W/(k_B T) = {W/(KB*T_use[k]):.3f} (no unit)")
    print(f"{name}: band half-width = {KB*T_use[k]*ex:.6f} eV")
    print(f"{name}: estimated kappa = {kappa[k]:.1f} (no unit)")
    print(f"{name}: kappa needed = {COULOMB/(R*W):.1f} (no unit)")
    print(f"{name}: Coulomb energy = {COULOMB/(kappa[k]*R):.6f} eV")
    print(f"{name}: rough window (R > xi, Coulomb < W) {T_bottom[k]:.2f} to {T_top[k]:.2f} K")
print(f"donor band width scale n_c/g = {n_c/g:.4f} eV")
print(f"network: {samples} samples per case")
for name, label in [("xi", "xi"), ("T", "T"), ("g", "g")]:
    print(f"network power of {label} = {power[name]:.3f} "
          f"+- {power_err[name]:.3f}")
print(f"network beta, finite box = {beta_net:.1f} (no unit)")
print(f"xi factor with network beta = {(beta_net/BETA)**(1/3):.3f}")
print(f"nu if g is 20% larger in B = {nu_g:.3f}")
print(f"nu if n_c is 1% higher = {nu_nc:.3f}")
print(f"nu if T0 ratio is 10% higher = {nu_T0:.3f}")
print(f"nu if xi carries a factor (1+t) = {nu_corr:.3f}")
print(f"prefactor T^(-s) with s = {s:.2f}")
print(f"nu, prefactor ignored, scaled ranges = {nu_scaled:.3f}")
print(f"common range = {common[0]:.1f} to {common[1]:.1f} K")
print(f"nu, prefactor ignored, common range = {nu_same:.3f}")
print("every check passed")
```

Printed output:

```
density of states g = 0.10 eV^-1 nm^-3
critical doping n_c = 0.0035 nm^-3
host permittivity = 11.7 (no unit)
beta from the optimum hop = 18.108 (no unit)
T0 ratio = 8.000, t ratio = 2.000 (no unit)
inferred exponent nu = 1.0000 (no unit)
length prefactor xi0 = 2.033 nm
A: t = 0.20, doping = 0.00280 nm^-3
A: T0 = 2000.0 K, xi = 10.17 nm
A: fit range 8.0 to 32.0 K
A: at 16.0 K: R = 12.75 nm, W = 0.001153 eV
A: exponent = 3.344, R/xi = 1.254 (no unit)
A: W/(k_B T) = 0.836 (no unit)
A: band half-width = 0.004610 eV
A: estimated kappa = 198.7 (no unit)
A: kappa needed = 98.0 (no unit)
A: Coulomb energy = 0.000568 eV
A: rough window (R > xi, Coulomb < W) 3.89 to 39.55 K
B: t = 0.10, doping = 0.00315 nm^-3
B: T0 = 250.0 K, xi = 20.33 nm
B: fit range 1.0 to 4.0 K
B: at 2.0 K: R = 25.49 nm, W = 0.000144 eV
B: exponent = 3.344, R/xi = 1.254 (no unit)
B: W/(k_B T) = 0.836 (no unit)
B: band half-width = 0.000576 eV
B: estimated kappa = 759.8 (no unit)
B: kappa needed = 392.0 (no unit)
B: Coulomb energy = 0.000074 eV
B: rough window (R > xi, Coulomb < W) 0.53 to 4.94 K
donor band width scale n_c/g = 0.0350 eV
network: 12 samples per case
network power of xi = -0.763 +- 0.028
network power of T = -0.249 +- 0.008
network power of g = -0.241 +- 0.010
network beta, finite box = 16.6 (no unit)
xi factor with network beta = 0.970
nu if g is 20% larger in B = 0.912
nu if n_c is 1% higher = 1.072
nu if T0 ratio is 10% higher = 1.046
nu if xi carries a factor (1+t) = 1.126
prefactor T^(-s) with s = 0.25
nu, prefactor ignored, scaled ranges = 1.000
common range = 4.0 to 4.9 K
nu, prefactor ignored, common range = 1.403
every check passed
```
